# Single-Mode Multiphonon Weights and Detailed Balance in Trap-Assisted Tunnelling

## The physical situation

An electron in a metal gate faces a thin oxide that contains a defect. It can tunnel into the defect even when its energy differs from the trap level, because the atoms around the defect move when the charge arrives and the lattice takes up or supplies the difference. A leakage calculation therefore needs the probability that a capture event changes the lattice energy by $p$ phonons. It also needs the probability of the reverse event. If the two are not matched, a trap in contact with a single electrode would settle at an occupancy different from the Fermi function, and the model would violate thermodynamics.

Both probabilities are derived here for one vibrational mode of energy $\hbar\omega$. Throughout, $p>0$ means that capture leaves $p$ more phonons in the lattice, and $p<0$ means that capture absorbs $|p|$ phonons. The electronic coupling is taken as independent of the mode coordinate (the Condon approximation), spin degeneracy is left out, and the mode is in equilibrium at temperature $T$ before each event.

## Displaced oscillators

With the trap empty, the mode has the Hamiltonian
$$H_0=\hbar\omega\left(a^\dagger a+\tfrac12\right),\qquad [a,a^\dagger]=1. \tag{1}$$
The trapped charge exerts a constant force on the mode, which adds a term linear in the coordinate:
$$H_1=E_v+\hbar\omega\left(a^\dagger a+\tfrac12\right)-\hbar\omega\sqrt S\,(a+a^\dagger). \tag{2}$$
Here $E_v$ is the vertical level, the trap energy with the atoms held at their empty-trap positions, and $S$ is the Huang–Rhys factor. Put $b=a-\sqrt S$. Then $b^\dagger b=a^\dagger a-\sqrt S(a+a^\dagger)+S$, so
$$H_1=E_T+\hbar\omega\left(b^\dagger b+\tfrac12\right),\qquad E_T=E_v-S\hbar\omega. \tag{3}$$
The filled trap has the same frequency and a shifted minimum. Its relaxed level $E_T$ lies below the vertical level by the relaxation energy $S\hbar\omega$.

Define $D(\alpha)=\exp(\alpha a^\dagger-\alpha^*a)$. Since $D(\alpha)\,a\,D^\dagger(\alpha)=a-\alpha$, the eigenstates of $H_1$ are $|\tilde m\rangle=D(\sqrt S)|m\rangle$.

Let an electron of energy $E$ enter the trap while the mode goes from $|n\rangle$ to $|\tilde m\rangle$. Energy conservation reads $E+n\hbar\omega=E_T+m\hbar\omega$; the zero-point energies cancel because the frequencies are equal. Hence
$$E=E_p\equiv E_T+p\hbar\omega,\qquad p=m-n. \tag{4}$$
For electrode states $k$ with coupling $V_k$ and Fermi occupation $f$, the golden rule gives the capture rate of an empty trap,
$$c=\sum_p W_p\,\Gamma(E_p)f(E_p),\qquad \Gamma(E)=\frac{2\pi}{\hbar}\sum_k|V_k|^2\delta(E-E_k), \tag{5}$$
where the lattice enters through
$$W_p=\sum_n P_n\left|\langle n+p|D^\dagger(\sqrt S)|n\rangle\right|^2,\qquad P_n=(1-e^{-x})e^{-nx},\quad x=\frac{\hbar\omega}{kT}. \tag{6}$$
Terms with $n+p<0$ are absent. The $W_p$ sum to one, because the final states are complete.

## The generating function

The double sum hidden in (6) is easiest to handle through $G(\theta)=\sum_pW_pe^{ip\theta}$. With $N=a^\dagger a$ and $p=m-n$,
$$G(\theta)=\sum_{n,m}P_n\langle n|D(\sqrt S)|m\rangle e^{im\theta}\langle m|D^\dagger(\sqrt S)|n\rangle e^{-in\theta}
=\left\langle D(\sqrt S)\,e^{i\theta N}D(-\sqrt S)\,e^{-i\theta N}\right\rangle, \tag{7}$$
where the brackets denote the thermal average and $D^\dagger(\alpha)=D(-\alpha)$. Because $e^{i\theta N}a^\dagger e^{-i\theta N}=a^\dagger e^{i\theta}$, the last three factors are $D(-\sqrt S\,e^{i\theta})$.

Two displacements combine by $e^Ae^B=e^{A+B}e^{[A,B]/2}$, valid when $[A,B]$ is a number. For $A=\alpha a^\dagger-\alpha^*a$ and $B=\beta a^\dagger-\beta^*a$ the commutator is $\alpha\beta^*-\alpha^*\beta$. With $\alpha=\sqrt S$ and $\beta=-\sqrt S\,e^{i\theta}$, half of it is $S(e^{i\theta}-e^{-i\theta})/2=iS\sin\theta$, so
$$G(\theta)=e^{iS\sin\theta}\left\langle D\!\left(\sqrt S(1-e^{i\theta})\right)\right\rangle. \tag{8}$$

The thermal average of a displacement follows from the same operator identity, which gives $D(\beta)=e^{-|\beta|^2/2}e^{\beta a^\dagger}e^{-\beta^*a}$. Expand both exponentials. In a diagonal element, equal powers of $a^\dagger$ and $a$ survive:
$$\langle n|D(\beta)|n\rangle=e^{-|\beta|^2/2}\sum_{k=0}^{n}\frac{(-|\beta|^2)^k}{(k!)^2}\,\frac{n!}{(n-k)!}. \tag{9}$$
Let $q=e^{-x}$ and let $\bar n=q/(1-q)=1/(e^x-1)$ be the mean phonon number. Then
$$\sum_nP_n\frac{n!}{(n-k)!}=(1-q)\,q^k\frac{d^k}{dq^k}\frac1{1-q}=(1-q)\,q^k\frac{k!}{(1-q)^{k+1}}=k!\,\bar n^k. \tag{10}$$
One factor $k!$ in (9) cancels and the remaining sum is an exponential:
$$\langle D(\beta)\rangle=e^{-|\beta|^2/2}\sum_k\frac{(-|\beta|^2\bar n)^k}{k!}=\exp\left[-|\beta|^2\left(\bar n+\tfrac12\right)\right]. \tag{11}$$

In (8), $|\beta|^2=S|1-e^{i\theta}|^2=2S(1-\cos\theta)$. Thus
$$G(\theta)=\exp\left[iS\sin\theta-S(2\bar n+1)(1-\cos\theta)\right]. \tag{12}$$
Using $(2\bar n+1)\cos\theta+i\sin\theta=(\bar n+1)e^{i\theta}+\bar ne^{-i\theta}$, this becomes
$$G(\theta)=\exp\left[\lambda_+(e^{i\theta}-1)+\lambda_-(e^{-i\theta}-1)\right],\quad \lambda_+=S(\bar n+1),\quad\lambda_-=S\bar n. \tag{13}$$
This is the generating function of the difference of two independent Poisson numbers with means $\lambda_+$ and $\lambda_-$. The means carry the familiar factors $\bar n+1$ for emission and $\bar n$ for absorption. The mean of $p$ is therefore $\lambda_+-\lambda_-=S$ at every temperature, and the variance is $\lambda_++\lambda_-=S(2\bar n+1)$. Heating broadens the distribution without moving its mean.

## The weights

The coefficient of $e^{ip\theta}$ in (13) is found by expanding the two exponentials and collecting $k+p$ emissions with $k$ absorptions:
$$W_p=e^{-S(2\bar n+1)}\sum_{k\ge\max(0,-p)}\frac{\lambda_+^{k+p}\lambda_-^{k}}{(k+p)!\,k!}. \tag{14}$$
Write $\lambda_+^{k+p}\lambda_-^k=(\lambda_+/\lambda_-)^{p/2}(\lambda_+\lambda_-)^{k+p/2}$. For $p\ge0$ the sum is then the series of the modified Bessel function, $I_p(z)=\sum_k(z/2)^{2k+p}/[k!(k+p)!]$, with $z=2\sqrt{\lambda_+\lambda_-}$. For $p<0$, the substitution $k=j+|p|$ gives the series of $I_{|p|}$ with the same prefactor. Hence
$$W_p=e^{-S(2\bar n+1)}\left(\frac{\bar n+1}{\bar n}\right)^{p/2}I_{|p|}\!\left(2S\sqrt{\bar n(\bar n+1)}\right). \tag{15}$$

Two limits show what (15) contains. As $T\to0$, $\lambda_-\to0$ and only $k=0$ survives in (14), so $W_p=e^{-S}S^p/p!$ for $p\ge0$ and $W_p=0$ for $p<0$: a cold lattice cannot supply energy. For weak coupling, to first order in $S$, $W_1=S(\bar n+1)$ and $W_{-1}=S\bar n$, the one-phonon rates of ordinary perturbation theory.

## Detailed balance

In (15) the exponential and the Bessel function do not depend on the sign of $p$. Since $(\bar n+1)/\bar n=e^x$,
$$\boxed{\,W_{-p}=e^{-p\hbar\omega/kT}\,W_p\,} \tag{16}$$

This compares two processes that both start from the empty trap. The reverse of capture starts from the filled trap, so its weight must be examined separately. Let $W^{\rm r}_{-p}$ be the weight for release with $p$ phonons absorbed, averaged over thermal states $|\tilde m\rangle$ of the filled trap. With $m=n+p$ and $P_{n+p}=e^{-px}P_n$,
$$W^{\rm r}_{-p}=\sum_mP_m|\langle m-p|\tilde m\rangle|^2=e^{-px}\sum_nP_n|\langle n|\widetilde{n+p}\rangle|^2=e^{-px}W_p. \tag{17}$$
This is microscopic reversibility. It rests on the equality of $|\langle n|\tilde m\rangle|^2$ and $|\langle\tilde m|n\rangle|^2$ and on thermal occupation.

A second property connects (17) with (16). The parity operator $(-1)^N$ changes the sign of $a$ and turns $D(\sqrt S)$ into $D(-\sqrt S)$, while it leaves every $|n\rangle$ unchanged up to a sign. The squared overlaps do not notice the direction of the displacement, so $W^{\rm r}_p=W_p$ for each $p$. Inserted in (17), this gives (16) again without any Bessel function. It also shows where equal frequencies matter: seen from either charge state, the other one must be the same oscillator, merely displaced.

## Exchange with one electrode

A filled trap that releases an electron at energy $E_p$ absorbs $p$ phonons and needs an empty electrode state, so the release rate is
$$e=\sum_pW_{-p}\,\Gamma(E_p)\left[1-f(E_p)\right]. \tag{18}$$
For an electrode with Fermi level $\mu$ at the lattice temperature, $1-f(E)=f(E)\,e^{(E-\mu)/kT}$. With (16) and (4), the factor multiplying the capture term of each channel is
$$e^{-p\hbar\omega/kT}\,e^{(E_T+p\hbar\omega-\mu)/kT}=e^{(E_T-\mu)/kT}. \tag{19}$$
The phonon energy cancels, every channel has the same ratio, and therefore
$$\frac ec=e^{(E_T-\mu)/kT} \tag{20}$$
for any function $\Gamma(E)$. The steady occupancy $c/(c+e)=1/(1+e/c)$ is then the Fermi function at $E_T$. The relaxed level fixes the occupancy, while the vertical level influences how fast it is reached.

The result fails if the electrons and the mode have different temperatures, because the phonon energy then no longer cancels in (19). Spin modifies it in a simple way: if an empty trap accepts either spin and the filled trap can release one electron, $c$ doubles and $e/c$ halves, which is equivalent to lowering $E_T$ by $kT\ln2$.

**Unequal frequencies.** Let the filled trap have frequency $r\omega$, and let $E_T$ now separate the two ground levels. A transition between levels $n$ and $m$ involves an electron of energy $E=E_T+\hbar\omega(rm-n)$. Release carries the thermal factor $e^{-rmx}/Z_1$ and capture carries $e^{-nx}/Z_0$, with $Z_0=1/(1-e^{-x})$ and $Z_1=1/(1-e^{-rx})$. Since $e^{-rmx}e^{(E-\mu)/kT}=e^{(E_T-\mu)/kT}e^{-nx}$, each pair of levels gives
$$\frac ec=\frac{Z_0}{Z_1}\,e^{(E_T-\mu)/kT}. \tag{21}$$
Thermodynamics is respected, with the vibrational free energy now included. Relation (16), read as a statement about changes of level number from one initial charge state, has no such protection.

## A caution about the Gaussian approximation

For a broad distribution it is tempting to replace (15) by a Gaussian of the same mean and variance,
$$W_p\approx\frac{1}{\sqrt{2\pi S(2\bar n+1)}}\exp\left[-\frac{(p-S)^2}{2S(2\bar n+1)}\right]. \tag{22}$$
Since $(p+S)^2-(p-S)^2=4pS$, its ratio is $W_{-p}/W_p=e^{-2p/(2\bar n+1)}=e^{-2p\tanh(x/2)}$. Since $2\tanh(x/2)\approx x-x^3/12$ for small $x$, this agrees with (16) when $x\ll1$ and also $|p|x^3/12\ll1$. In that classical limit $2\bar n+1\approx2kT/\hbar\omega$, and the exponent in (22) becomes $-(E_p-E_T-S\hbar\omega)^2/(4S\hbar\omega\,kT)$, the Marcus form. When $x$ is not small, the Gaussian breaks detailed balance however large $S$ is.

## A trap in SiO₂ under a molybdenum gate

Consider electron injection from a molybdenum gate into SiO₂ at 300 K. The work function of molybdenum enters through the gate barrier $\phi$. As a metal it has states on both sides of its Fermi level, so no channel near that level is missing from (5) or (18); a semiconductor gate would remove the channels that fall in its gap. The parameters are rough typical values: gate barrier $\phi=3.7$ eV, tunnelling mass $0.5\,m_0$, field $F=5$ MV/cm $=0.5$ V/nm, trap distance $d=2$ nm, and relaxed trap depth 3.2 eV below the local oxide band edge. The mode has $\hbar\omega=0.06$ eV and $S=20$.

With energies measured from the gate Fermi level,
$$E_T=3.7-3.2-0.5\times2=-0.5\ \text{eV},\qquad E_v=-0.5+20\times0.06=0.7\ \text{eV}. \tag{23}$$
At $kT=0.02585$ eV, $x=2.321$ and $\bar n=0.1089$. The mean of $p$ is 20 and its variance is $20\times1.218=24.4$.

The weights were also computed directly from (6), with overlaps obtained by numerical diagonalization of the displaced oscillator. They agree with (15) to a relative $10^{-6}$ for $p$ from $-10$ to 45. The directly computed ratios can be set beside the Boltzmann factor:

| $p$ | $W_p$ | $W_{-p}$ | $W_{-p}/W_p$ | $e^{-px}$ |
|---|---|---|---|---|
| 1 | 9.55e-6 | 9.38e-7 | 9.818e-2 | 9.818e-2 |
| 5 | 4.09e-4 | 3.73e-9 | 9.125e-6 | 9.125e-6 |
| 8 | 3.28e-3 | 2.83e-11 | 8.637e-9 | 8.637e-9 |

The Gaussian (22) would give $W_{-8}/W_8=e^{-16/1.218}\approx2\times10^{-6}$, too large by a factor of about 230.

For the rates, take $\Gamma(E)=\nu\,\mathcal T(E)$ with a rough attempt rate $\nu=10^{13}$ s$^{-1}$ and the WKB factor of the sloping barrier,
$$\mathcal T(E)=\exp\left\{-\frac{4\sqrt{2m}}{3\hbar eF}\left[(\phi-E)^{3/2}-(\phi-E-eFd)^{3/2}\right]\right\}. \tag{24}$$
At the Fermi level $\mathcal T=5.7\times10^{-12}$, so $\Gamma=57$ s$^{-1}$. The channel $p=8$ has $E_8=-0.02$ eV, where $f=0.68$ and $\Gamma=52$ s$^{-1}$. It contributes $3.28\times10^{-3}\times52\times0.68\approx0.12$ s$^{-1}$, or 37% of the total
$$c=0.32\ \text{s}^{-1}. \tag{25}$$
This is the largest single contribution, although $W_{20}=0.081$ is far larger than $W_8$. The channel $p=20$ needs an electron 0.7 eV above the Fermi level, where the occupation is about $e^{-27}$. Going down from $p=8$, the electrons are plentiful but the overlaps shrink; the elastic channel $p=0$ supplies a fraction $8\times10^{-5}$ of the capture. At 400 K, with everything else fixed, $c$ rises by a factor 1.9. This corresponds to a mean activation energy of about 0.07 eV, much less than the 0.7 eV of the vertical level.

The release rate to the gate is $e=1.27\times10^{-9}$ s$^{-1}$, and $e/c=3.98\times10^{-9}=e^{-0.5/0.02585}$, as (20) demands. The same ratio was obtained from directly computed overlaps, with the reverse process diagonalized separately in the filled trap's own basis.

Under bias the trap also sees the anode. For a 5 nm oxide and an anode of equal work function, the anode Fermi level lies 2.5 eV below that of the gate. The exit rate, calculated as in (18) with the barrier from 2 to 5 nm, is $4.2\times10^{-5}$ s$^{-1}$, some $3\times10^4$ times the return rate to the gate. Applied to the anode alone, (20) makes capture from it smaller than this exit rate by $e^{-2.0/0.02585}\approx e^{-77}$, so it can be dropped. The trap is then filled for 99.99% of the time, and this trap passes about $4\times10^{-5}$ electrons per second, limited by the exit. The figure depends strongly on position: at the same depth below the local band edge, a trap at 2.5 nm passes about $5\times10^{-3}$ electrons per second, while one at 3 nm is limited by capture and passes about $9\times10^{-5}$. For traps spread through the oxide, those near the position where capture and exit rates match carry most of the current. Detailed balance holds for each electrode separately; the current exists because the two Fermi levels differ.

## How far the numbers can be trusted

The example lies in the regime of stress-induced leakage, where defects created by electrical stress carry current through oxides a few nanometres thick, and energy losses of order 1 eV are a reasonable rough scale. The field is half of a rough breakdown field of 10 MV/cm. The assumption that moves the absolute rates most, among those sized here, is the parabolic barrier dispersion. Replacing the local barrier height $u$ by $u(1-u/E_g)$, with $E_g=9$ eV and the mass unchanged, raises $\mathcal T$ at the Fermi level by a factor 170. A parabolic mass fitted to tunnelling data would already absorb part of this, so the factor measures an uncertainty and is not a correction to apply. The image force, with a fast relative permittivity of 2.1, raises the same $\mathcal T$ by 7.7. Both changes act in the same direction, so the capture rate in (25) may be too low by two orders of magnitude or more. The exit rate to the anode is more sensitive still, because its path is longer and the electrons leave at lower energy: the changed dispersion alone raises it by a factor of about 4000, and the current per trap rises with it. Equation (20) is untouched by such changes in $\Gamma$.

Changes to the trap itself act differently. The image of the trapped electron in the gate alone, with static permittivity 3.9, lowers $E_T$ by 0.046 eV. This multiplies $c$ by 1.6 and $e/c$ by $e^{-0.046/0.02585}\approx0.17$. With the images due to the anode of the 5 nm oxide included, the shift is 0.054 eV and the factors are 1.7 and 0.12. Spin shifts the effective level by 0.018 eV.

The vibrational model matters too. At fixed $E_T$ and $\hbar\omega$, taking $S=15$ multiplies $c$ by 7.8, and $S=25$ multiplies it by 0.10. Redistributing the relaxation energy has a smaller effect in the one case tried here. If half of it goes to a second mode at 0.14 eV, with the total fixed at 1.2 eV, $c$ grows by 2.4. If the filled trap's mode is softened to $r=0.9$ at fixed displacement and fixed $E_T$, $c$ grows by 3.5. The relaxation energy then falls to $0.81\times1.2=0.97$ eV, and this is what raises $c$: with the relaxation energy held at 1.2 eV instead, the same softening lowers $c$ to 0.56 of its value. In the softened case with fixed displacement, $e/c$ divided by the Boltzmann factor is 0.9716, equal to $Z_0/Z_1$ as in (21), whereas $(W_{-5}/W_5)e^{5x}$ is 0.75 instead of 1. Reversibility survives the change of frequency, and relation (16) does not.

Two conditions of the derivation are well met here. The tunnelling width $\hbar\Gamma$ at the Fermi level is $4\times10^{-14}$ eV, negligible beside $\hbar\omega$, so the golden rule treats the level as sharp with good reason. The mean time to capture is 3 s, against rough picoseconds for a local vibration to relax, so the mode has time to reach equilibrium between events. The Condon approximation has not been sized: a coupling that varies with the mode coordinate would change the weights, although the equality of forward and reverse squared matrix elements, on which reversibility rests, would remain. Most of these values are listed in the numerical output.

## Table of computed values

```
Barrier 3.7 eV, mass 0.5 m0, field 5.0 MV/cm
Trap position 2.0 nm, depth 3.2 eV, oxide 5.0 nm
Phonon energy 0.06 eV, S = 20, attempt 1e+13 1/s
Temperature 300 K, kT = 0.02585 eV
x = 2.3209, mean phonon number n = 0.10887
Bessel argument = 13.8984
Relaxation energy = 1.200 eV
Relaxed trap level from gate Fermi level = -0.500 eV
Vertical trap level = 0.700 eV
Sum of defined weights = 1.000000000
Mean p = 20.00000, variance = 24.35499
p, W_p, W_-p, W_-p/W_p (definition), exp(-p x):
   1 9.54985e-06 9.37650e-07 9.81848e-02 9.81848e-02
   2 2.72518e-05 2.62714e-07 9.64026e-03 9.64026e-03
   5 4.08640e-04 3.72875e-09 9.12477e-06 9.12477e-06
   8 3.28227e-03 2.83484e-11 8.63684e-09 8.63684e-09
  10 9.55945e-03 7.95933e-13 8.32614e-11 8.32614e-11
W_0 = 3.10632e-06
W_20 = 8.07801e-02
WKB factor gate to trap at Fermi level = 5.6752e-12
Capture rate, closed formula = 3.18689e-01 1/s
Capture rate, definition = 3.18689e-01 1/s
Release rate to gate, closed formula = 1.26980e-09 1/s
Release rate to gate, definition = 1.26980e-09 1/s
Release/capture (definition) = 3.98446e-09
exp((E_T-mu)/kT) = 3.98446e-09
Largest capture channel p = 8, energy -0.020 eV, share 0.3688
Elastic (p=0) share of capture = 7.817e-05
Capture rate at 400 K = 6.1575e-01 1/s, ratio to 300 K = 1.932
Bias across oxide = 2.50 V
Exit rate to anode = 4.1745e-05 1/s
Steady trap occupancy under bias = 0.999869
Neglected effects:
Mode softened to 0.9: capture x 3.479
  release/capture over Boltzmann = 0.97156, Z0/Z1 = 0.97156
  (W_-5/W_5) exp(5x), same initial state = 0.7484
Half of relaxation in 0.14 eV mode (S = 4.286): capture x 2.400
Spin factor 2 as level shift kT ln2 = 0.0179 eV
Image force (eps 2.1): WKB factor x 7.662
Image shift of trap level (eps 3.9) = 0.0462 eV, capture x 1.575
Two-band dispersion (gap 9.0 eV): WKB factor x 170.21
Tunnelling width of level = 3.74e-14 eV
Mean time to capture = 3.138e+00 s
Field / rough breakdown field (10 MV/cm) = 0.50
```
